# Zero-wavevector limit of the screened exchange kernel, applied to hafnia

**Setting.** The range-separated hybrid functional HSE06 applies a fraction \(\alpha\) of Fock exchange with the screened interaction

\[
v(r)=\frac{\operatorname{erfc}(\omega r)}{r},\qquad \omega=0.11\ \text{bohr}^{-1},
\]

in Hartree atomic units. Its Fourier transform is defined as \(v(q)=\int v(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r\). The fraction \(\alpha=1/4\) and the minus sign of exchange are kept outside \(v\).

## Part (a): the transform

**Question.** Derive \(v(q)\) for \(q>0\).

**Answer.** The angular average of \(e^{-i\mathbf q\cdot\mathbf r}\) is \(\sin(qr)/(qr)\), so

\[
v(q)=4\pi\int_0^\infty r^2\,\frac{\operatorname{erfc}(\omega r)}{r}\,\frac{\sin qr}{qr}\,dr
=\frac{4\pi}{q}\int_0^\infty \sin(qr)\operatorname{erfc}(\omega r)\,dr .
\]

Integrate by parts, using \(\frac{d}{dr}\operatorname{erfc}(\omega r)=-\frac{2\omega}{\sqrt\pi}e^{-\omega^2r^2}\):

\[
\int_0^\infty \sin(qr)\operatorname{erfc}(\omega r)\,dr
=\left[-\frac{\cos qr}{q}\operatorname{erfc}(\omega r)\right]_0^\infty
-\frac{2\omega}{q\sqrt\pi}\,I(q)
=\frac1q-\frac{2\omega}{q\sqrt\pi}\,I(q),
\]

with \(I(q)=\int_0^\infty\cos(qr)\,e^{-\omega^2r^2}dr\). To find \(I\), differentiate it and write \(r e^{-\omega^2r^2}=-\frac{1}{2\omega^2}\frac{d}{dr}e^{-\omega^2r^2}\):

\[
\frac{dI}{dq}=-\int_0^\infty r\sin(qr)e^{-\omega^2r^2}dr
=\frac{1}{2\omega^2}\int_0^\infty\sin(qr)\frac{d}{dr}e^{-\omega^2r^2}dr
=-\frac{q}{2\omega^2}I .
\]

The boundary term of the last integration by parts vanishes at both ends. Since \(I(0)=\sqrt\pi/(2\omega)\), the solution is \(I(q)=\frac{\sqrt\pi}{2\omega}e^{-q^2/4\omega^2}\), and

\[
v(q)=\frac{4\pi}{q^2}\left[1-e^{-q^2/4\omega^2}\right].
\]

For \(q\gg2\omega\) the exponential is negligible and the bare Coulomb kernel \(4\pi/q^2\) returns: the \(1/r\) rise at short distances survives, and screening only lowers it there by a nearly constant \(2\omega/\sqrt\pi\).

## Part (b): the limit

**Question.** Evaluate \(v(q\to0)\) with its unit, confirm it by a direct integral, and contrast it with the bare Coulomb kernel. What goes wrong if the formula of part (a) is evaluated literally in double precision at very small \(q\)?

**Answer.** With \(x=q^2/4\omega^2\) and \(1-e^{-x}=x-x^2/2+\dots\),

\[
v(q)=\frac{4\pi}{q^2}\left[\frac{q^2}{4\omega^2}-\frac{q^4}{32\omega^4}+\dots\right]
=\frac{\pi}{\omega^2}-\frac{\pi q^2}{8\omega^4}+\dots
\]

Therefore

\[
v(0)=\frac{\pi}{\omega^2}=\frac{3.1416}{0.0121}=259.6\ \text{hartree bohr}^3=1.047\ \text{eV nm}^3 .
\]

This is an energy times a volume. It becomes an energy only after division by a crystal volume, as in part (c).

For the direct check, set \(q=0\) in the definition and integrate by parts:

\[
4\pi\int_0^\infty r\operatorname{erfc}(\omega r)\,dr
=4\pi\,\frac{\omega}{\sqrt\pi}\int_0^\infty r^2e^{-\omega^2r^2}dr
=4\pi\,\frac{\omega}{\sqrt\pi}\,\frac{\sqrt\pi}{4\omega^3}=\frac{\pi}{\omega^2}.
\]

The Gaussian moment follows from differentiating \(\int_0^\infty e^{-ar^2}dr=\frac12\sqrt{\pi/a}\) with respect to \(a\) and setting \(a=\omega^2\). Numerical quadrature of the left-hand side also gives 259.6358 hartree bohr³. So \(v(0)\) is the space integral of the interaction, and it is finite because erfc cuts off the tail.

The bare interaction has no such cutoff. With a regulator \(e^{-\kappa r}\),

\[
\frac{4\pi}{q}\int_0^\infty\sin(qr)\,e^{-\kappa r}dr=\frac{4\pi}{q^2+\kappa^2},
\]

which tends to \(4\pi/q^2\) as \(\kappa\to0\) and grows without bound as \(q\to0\). At \(q=0.01\) bohr⁻¹ the bare kernel is about 125 700 hartree bohr³, while the screened one is 259.4. The small deficit from \(v(0)\) agrees with the expansion: \(q^2/(8\omega^2)=0.00103\) of 259.6 is 0.27. The limit diverges again, as \(\omega^{-2}\), if the screening is removed.

In double precision, numbers just below 1 are spaced by about \(1.1\times10^{-16}\). At \(q=10^{-8}\) bohr⁻¹, \(x=2.07\times10^{-15}\) is 18.6 spacings. The computed \(1-e^{-x}\) is a whole number of spacings, here 19, and the kernel comes out as 265.1, or 2 % too large. At \(q=10^{-9}\) bohr⁻¹, \(x\) is below half a spacing, \(e^{-x}\) rounds to 1, and the result is zero. A library function for \(e^{y}-1\) that avoids the subtraction gives 259.6 at both points. At \(q=0\) itself the analytic limit must be supplied.

## Part (c): what the term does in an insulator

**Question.** A crystal has cell volume \(\Omega\) and is sampled by a uniform mesh of \(N_k\) wavevectors. Find the effect of the zero-wavevector term on the levels, the orbitals and the energy per cell.

**Answer.** If the mesh contains \(\mathbf k=0\), the orbitals are periodic over a supercell of volume \(N_k\Omega\), on which they are normalized. On a shifted uniform mesh they gain a common phase from one supercell to the next, which cancels in the products \(\psi^*\psi\) used below. The interaction is replaced by its periodic sum over supercell translations \(\mathbf L\),

\[
v_{\rm per}(\mathbf r)=\sum_{\mathbf L}v(|\mathbf r+\mathbf L|)=\frac{1}{N_k\Omega}\sum_{\mathbf K}v(K)\,e^{i\mathbf K\cdot\mathbf r},
\]

where \(\mathbf K=\mathbf q+\mathbf G\) combines a mesh difference and a reciprocal lattice vector. For one spin, the exchange operator has the elements

\[
\langle a\mathbf k|X|b\mathbf k\rangle=-\alpha\sum_{m\mathbf k'}^{\rm occ}\iint\psi^*_{a\mathbf k}(\mathbf r)\psi_{m\mathbf k'}(\mathbf r)\,v_{\rm per}(\mathbf r-\mathbf r')\,\psi^*_{m\mathbf k'}(\mathbf r')\psi_{b\mathbf k}(\mathbf r')\,d^3r\,d^3r'.
\]

In the term \(\mathbf K=0\) the interaction is a constant, and the two integrals become overlaps:

\[
-\frac{\alpha v(0)}{N_k\Omega}\sum_{m\mathbf k'}^{\rm occ}\langle a\mathbf k|m\mathbf k'\rangle\langle m\mathbf k'|b\mathbf k\rangle
=-c\,\langle a\mathbf k|P|b\mathbf k\rangle,\qquad c=\frac{\alpha v(0)}{N_k\Omega}.
\]

Here \(P\) projects onto the occupied states. Every occupied level is lowered by \(c\), empty levels do not move, and the gap grows by \(c\).

The orbitals do not change, even at self-consistency. \(P\) is built from eigenstates of the Fock operator and commutes with it, so a self-consistent set of orbitals found with the term also solves the problem without it. The density, and every potential that depends on it, stays the same. The condition is that the same states remain the lowest, which requires the gap with the term included to exceed \(c\).

Exchange energy is half the sum of the exchange expectation values over occupied states, because each pair is counted twice. With \(N_{\rm el}\) electrons per cell, counting both spins, the energy per cell changes by \(-\tfrac12cN_{\rm el}\).

A small model crystal tests this. It has one occupied band, four wavevectors, plane waves along one axis of period 0.52 nm, a cosine potential and \(\Omega=0.130\) nm³. Two self-consistent calculations, with and without the term, differ by −0.50333 eV in the occupied levels and by 0.00000 eV in the empty ones; the predicted \(-c\) is −0.50333 eV. Their energies per electron differ by \(-c/2\) to within \(10^{-8}\) hartree.

With fractional occupations \(f\), the same algebra at fixed orbitals gives a shift \(-cf\). In a metal this puts a mesh-dependent step at the Fermi level. Fractional occupations there respond to the shift, so the orbitals and the density need no longer stay the same.

## Part (d): is the limit accurate enough on a finite mesh?

**Question.** Take a ferroelectric hafnia cell with rough edges 0.52, 0.50 and 0.50 nm. Model one flat occupied band by an orbital \(w\) with a spherical Gaussian density \(\rho=|w|^2\) of standard deviation \(\sigma=0.05\) nm per axis. Find the error in its self-exchange on \(n\times n\times n\) meshes when the zero-wavevector term is kept and when it is dropped.

**Answer.** The first ingredient is

\[
c=\frac{0.25\times1.047\ \text{eV nm}^3}{n^3\times0.130\ \text{nm}^3}=\frac{2.013\ \text{eV}}{n^3}.
\]

Next, write \(\psi_{\mathbf k}(\mathbf r)=N_k^{-1/2}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}w(\mathbf r-\mathbf R)\), with \(\mathbf R\) running over the \(N_k\) cells of the supercell. Summing over the mesh gives

\[
\sum_{\mathbf k'}\psi_{\mathbf k'}(\mathbf r)\psi^*_{\mathbf k'}(\mathbf r')=\sum_{\mathbf R}w(\mathbf r-\mathbf R)\,w^*(\mathbf r'-\mathbf R).
\]

If orbitals in different cells do not overlap, multiplication by \(\psi^*_{\mathbf k}(\mathbf r)\psi_{\mathbf k}(\mathbf r')\) leaves \(N_k^{-1}\rho(\mathbf r-\mathbf R)\rho(\mathbf r'-\mathbf R)\) for each \(\mathbf R\); the phases cancel. The \(N_k\) equal terms then give the size of the exchange lowering,

\[
A=\alpha\iint\rho(\mathbf r)\,v_{\rm per}(\mathbf r-\mathbf r')\,\rho(\mathbf r')\,d^3r\,d^3r'=\alpha\sum_{\mathbf L}W(L),
\]

where \(W(L)\) is the screened interaction of two such densities a distance \(L\) apart. The term \(L=0\) is the wanted self-exchange. The others are interactions with copies that the finite mesh creates.

The Gaussian density has the transform \(e^{-K^2\sigma^2/2}\), so \(W\) has the transform

\[
v(K)\,e^{-K^2\sigma^2}=\frac{4\pi}{K^2}\left[e^{-K^2\sigma^2}-e^{-K^2s^2}\right],\qquad s^2=\sigma^2+\frac{1}{4\omega^2}.
\]

Subtracting the result of part (a) from \(4\pi/K^2\) shows that \(\frac{4\pi}{K^2}e^{-K^2/4a^2}\) is the transform of \(\operatorname{erf}(ar)/r\). Using \(a=1/(2\sigma)\) and \(a=1/(2s)\),

\[
W(L)=\frac{\operatorname{erf}(L/2\sigma)-\operatorname{erf}(L/2s)}{L},\qquad
W(0)=\frac{1}{\sqrt\pi}\left(\frac1\sigma-\frac1s\right),
\]

where the second form uses \(\operatorname{erf}y\approx2y/\sqrt\pi\) for small \(y\). The self-exchange \(\alpha W(0)\) is 3.24 eV.

With the term kept, the error is \(\alpha\sum_{\mathbf L\ne0}W(L)\). With it dropped, the error is this sum minus \(c\). A positive error means too deep a level.

| \(n\) | \(c\) (eV) | error, kept (eV) | error, dropped (eV) |
|---|---|---|---|
| 1 | 2.013 | 0.91 | −1.10 |
| 2 | 0.252 | 0.0078 | −0.244 |
| 3 | 0.075 | 0.00002 | −0.075 |
| 4 | 0.031 | below 10⁻⁷ | −0.031 |

For all four meshes, the sum over \(\mathbf K\) and the sum over \(\mathbf L\) agree to within \(10^{-9}\) hartree.

For \(L\gg2s\), \(W(L)\approx\frac{2s}{\sqrt\pi L^2}e^{-L^2/4s^2}\). Here \(s\) is about 0.25 nm, so the exponent for the nearest copies is roughly \(-n^2\), which explains the fast fall of the kept error in this flat-band model. The dropped error soon becomes \(-c\), which falls only as \(1/n^3\). At \(n=1\) the nearest copies lie within the range of the interaction, and keeping the term barely helps: the error is still 28 % of the self-exchange. The finite limit is therefore useful when the supercell is long compared with \(2s\), a condition that gets harder to meet as \(\omega\) decreases. For a band of finite width the supercell must also be long compared with the distance over which the density matrix decays.

The simplifications can be sized at \(n=2\). Orbital widths of 0.04 and 0.06 nm change the kept error to 0.0073 and 0.0085 eV. The overlap of copies in neighbouring cells is \(4\times10^{-6}\), but this small value comes from the Gaussian tail. A real oxide valence band is several eV wide, and its density matrix decays only exponentially. Take a rocksalt tight-binding model in a cubic cell of the same volume, with this Gaussian on every site, a 6 eV gap, a 6 eV valence width and a fixed Hamiltonian. Its kept error for \(n=2,3,4\) is 0.019, −0.0012 and 0.00016 eV on a mesh containing \(\mathbf k=0\), and −0.009, 0.0014 and −0.0001 eV on a mesh shifted by half a step. These errors stay far below \(c\), but they fall much more slowly than the table suggests and can have either sign. Different occupied orbitals also exchange with each other. Their pair density has no net charge, by orthogonality, but may have a dipole \(d\). For an s and a p orbital sharing the Gaussian above, \(d=\sigma\), and the image term \(\alpha d^2|\partial^2\sum_{\mathbf L\neq0} W|\) is at most 0.0006 eV per pair over the three axes. At \(n=1\) it is 0.025 eV.

## Part (e): consequences for comparing phases

**Question.** The cell holds four HfO₂ units with 64 valence electrons (4 per Hf, 6 per O). If the zero-wavevector term is dropped, what false pressure results, and how is a competing phase with a 4 % larger cell favoured? Hold the mesh, electron number, \(\alpha\) and \(\omega\) fixed.

**Answer.** By part (c), dropping the term raises the energy per cell by

\[
\Delta E=\frac{N_{\rm el}\,c}{2}=\frac{N_{\rm el}\,\alpha v(0)}{2N_k\Omega}.
\]

For \(n=4\) this is \(32\times0.03146=1.007\) eV. Because \(\Delta E\propto1/\Omega\), the false pressure is

\[
\Delta p=-\frac{d\,\Delta E}{d\Omega}=\frac{\Delta E}{\Omega}=\frac{1.007\ \text{eV}}{0.130\ \text{nm}^3}=1.24\ \text{GPa}.
\]

It is positive and pushes the cell to expand. The larger phase is favoured, per formula unit, by

\[
\frac{\Delta E}{4}\left(1-\frac{1}{1.04}\right)=9.7\ \text{meV}.
\]

For \(n=2\) the values are eight times larger: 9.9 GPa and 77 meV. Keeping the term removes these contributions; other mesh errors remain. If all 32 occupied orbitals are modelled by the Gaussian of part (d), and the cell is scaled uniformly, its image terms leave about −1.1 GPa and −8 meV at \(n=2\), now favouring the smaller cell, and a negligible amount at \(n=4\). These are flat-band values. With a valence band of realistic width the image error changes in size and even in sign, as in part (d), so they give only the order of magnitude at \(n=2\). Unlike the contribution of \(c\), these remainders depend on the shape of the cell as well as its volume.

**The real material.** The cell edges are rough values for the polar orthorhombic phase, and 4 % is a rough volume excess for the monoclinic phase. A few per cent of error in the volume changes \(c\) by the same percentage and leaves \(v(0)\) untouched. Density-functional calculations place these two phases roughly some tens of meV per formula unit apart, so the false preference at \(n=2\) is comparable with the quantity sought. Treating the Hf 5p electrons explicitly raises the count to 88 and \(\Delta E\) at \(n=4\) to 1.38 eV, with \(c\) unchanged. Films in memory capacitors also contain defects, which can break the assumption of fully occupied or empty levels. In a 2×2×2 supercell sampled at one wavevector, a defect level with occupation ½ in each spin channel is lowered by \(c/2=0.13\) eV at fixed orbitals, instead of the 0.25 eV of a filled one. If the calculation is spin-polarized and the single electron fills one spin channel, that level is lowered by the full \(c\) and its empty partner does not move. These numbers describe one term of a hybrid calculation; they do not predict hafnia's band gap or its stable phase.

## Numbers as computed

```
range parameter omega = 0.11 1/bohr
v(0), formula         = 259.6358 hartree bohr^3
v(0), quadrature      = 259.6358 hartree bohr^3
v(0), converted       = 1.0469 eV nm^3
q^2 coefficient       = -2682.2 hartree bohr^5
q (1/bohr), screened v, bare v (hartree bohr^3):
   1.000     12.5664         12.5664
   0.100    234.5695       1256.6371
   0.010    259.3677     125663.7061
   0.001    259.6331   12566370.6144
q (1/bohr), plain 1-exp, expm1 form (hartree bohr^3):
  1e-08    265.0780    259.6358
  1e-09      0.0000    259.6358
model crystal, change on keeping the q+G=0 term (eV):
  occupied -0.50333, largest empty 0.00000, predicted -c -0.50333
hafnia cell edges = 0.52, 0.50, 0.50 nm; volume = 0.1300 nm^3
exchange fraction = 0.25; valence electrons = 64
orbital width = 0.05 nm; alpha * self-exchange = 3.2354 eV
mesh n, c (eV), error with term kept (eV), error if dropped (eV):
  1  2.0133  9.12e-01  -1.1016
  2  0.2517  7.78e-03  -0.2439
  3  0.0746  1.85e-05  -0.0745
  4  0.0315  6.93e-09  -0.0315
if dropped: mesh n, energy error (eV/cell), false pressure (GPa),
  false preference for a 4 % larger cell (meV per formula unit):
  2  8.0533  9.925  77.44
  4  1.0067  1.241  9.68
neglected effects:
  kept-term error, n=2, width 0.04 nm: 7.25e-03 eV
  kept-term error, n=2, width 0.06 nm: 8.47e-03 eV
  overlap of copies in neighbouring cells: 3.7e-06
  dipolar pair density, image term, n=1: 2.5e-02 eV
  dipolar pair density, image term, n=2: 5.8e-04 eV
  with Hf 5p semicore, 88 electrons, n=4: energy error 1.3842 eV/cell
```
